\section*{Defect Formation Entropy at Constant Pressure and at Constant Volume}

\section{The error to be removed}

A defect's formation entropy can be computed from vibrational frequencies in a supercell of fixed volume, while its formation enthalpy is wanted at fixed pressure. Putting the two together gives a wrong defect concentration. In the model crystal treated below, an oversized impurity changes the entropy of its cell by $-1.99\,k_B$ at fixed volume and by $+0.90\,k_B$ at fixed pressure. Even the sign differs. In the dilute limit the concentration carries the factor $\exp(S_f/k_B)$ beside $\exp(-H_f/k_BT)$. The constant-volume entropy combined with the constant-pressure enthalpy therefore makes the concentration too small by a factor $e^{2.89}\approx 18$.

The difference between the two entropies is $\alpha B V_{\rm rel}$, where $\alpha$ is the volumetric thermal expansion coefficient of the host, $B$ its isothermal bulk modulus and $V_{\rm rel}$ the relaxation volume of the defect. In a harmonic supercell the same quantity is a sum of many small frequency shifts.

\section{Definitions and assumptions}

A periodic host cell has $N$ lattice sites, volume $V$ and Helmholtz free energy $F_0(V,T)$. A second cell, with the same lattice vectors, contains one defect and has free energy $F_d(V,T)$. The defect stays on a given site, so the configurational entropy of placing it is not included. Both cells keep a cubic shape and are under hydrostatic pressure.

For either cell, $P=-(\partial F/\partial V)_T$ and $S=-(\partial F/\partial T)_V$. At given $P$ and $T$ the equilibrium volumes are $V_0$ and $V_d$, and
\begin{equation}
V_{\rm rel}=V_d(P,T)-V_0(P,T),\qquad \Omega=V_0/N .
\end{equation}
Atoms exchanged in making the defect go to, or come from, reservoirs at $(P,T)$. Let $s_R$ be their net entropy contribution. For a vacancy it is the entropy of one host atom; for a substitutional impurity it is that of one host atom minus that of one impurity atom. The two formation entropies are
\begin{align}
S_f^V&=S_d(V_0,T)-S_0(V_0,T)+s_R,\label{sv}\\
S_f^P&=S_d(V_d,T)-S_0(V_0,T)+s_R.\label{sp}
\end{align}
Constant volume thus means that the supercell keeps the volume of the host cell. The reservoirs remain at $(P,T)$.

To follow the size dependence, let $v=V/N$ and write
\begin{equation}
F_0=Nf(v,T),\qquad F_d=Nf(v,T)+\varphi(v,T).\label{split}
\end{equation}
Both functions may depend weakly on $N$. The assumptions are these.

(A) The functions $f$ and $\varphi$ are smooth in $v$ and $T$, with derivatives bounded uniformly in $N$. This expresses that the defect is a local disturbance.

(B) Between the equilibrium site volumes of the two cells, $\partial^2 f/\partial v^2$ stays above a positive constant. The host is then mechanically stable against compression.

A prime denotes $\partial/\partial v$ at fixed $T$.

\section{The thermodynamic theorem}

\paragraph{Lemma 1.} For the host, $(\partial S_0/\partial V)_T=\alpha B$.

\emph{Proof.} The mixed second derivatives of $F_0$ are equal, so
\begin{equation}
\left(\frac{\partial S_0}{\partial V}\right)_T
=-\frac{\partial^2F_0}{\partial V\,\partial T}
=\left(\frac{\partial P}{\partial T}\right)_V .
\end{equation}
Along a line of constant pressure $dP=0$, which gives
\begin{equation}
0=\left(\frac{\partial P}{\partial T}\right)_V+
\left(\frac{\partial P}{\partial V}\right)_T
\left(\frac{\partial V}{\partial T}\right)_P .
\end{equation}
By definition $(\partial P/\partial V)_T=-B/V$ and $(\partial V/\partial T)_P=\alpha V$. Their product is $-\alpha B$, so $(\partial P/\partial T)_V=\alpha B$. $\square$

\paragraph{Lemma 2.} The relaxation volume stays finite as $N$ grows. If $\Delta p=P_d(V_0,T)-P_0(V_0,T)$ is the excess pressure of the unrelaxed defect cell, then
\begin{equation}
V_{\rm rel}=\frac{V_0\,\Delta p}{B}+O(1/N).\label{dp}
\end{equation}

\emph{Proof.} Since $\partial/\partial V=N^{-1}\partial/\partial v$, the equilibrium conditions at pressure $P$ are
\begin{equation}
f'(v_0)+P=0,\qquad f'(v_d)+\frac{\varphi'(v_d)}{N}+P=0 .
\end{equation}
Subtract the first from the second and apply the mean value theorem to $f'$. For some $\xi$ between $v_0$ and $v_d$,
\begin{equation}
f''(\xi)(v_d-v_0)=-\frac{\varphi'(v_d)}{N}
\;\Rightarrow\;
V_{\rm rel}=N(v_d-v_0)=-\frac{\varphi'(v_d)}{f''(\xi)} .
\end{equation}
The right side is bounded by (A) and (B), so $v_d-v_0=O(1/N)$. Evaluating both functions at $v_0$ therefore changes the result by $O(1/N)$. The bulk modulus is
\begin{equation}
B=V_0\frac{\partial^2F_0}{\partial V^2}=Nv_0\,\frac{Nf''(v_0)}{N^2}=v_0f''(v_0),
\end{equation}
which leads to
\begin{equation}
V_{\rm rel}=-\frac{v_0\varphi'(v_0)}{B}+O(1/N).\label{vphi}
\end{equation}
The excess pressure is $\Delta p=-\varphi'(v_0)/N$. Inserting $\varphi'(v_0)=-N\Delta p$ and $Nv_0=V_0$ gives \eqref{dp}. $\square$

\paragraph{Theorem 1.} Under (A) and (B),
\begin{equation}
S_f^P-S_f^V=\alpha B V_{\rm rel}+O(1/N).\label{main}
\end{equation}

\emph{Proof.} Subtracting \eqref{sv} from \eqref{sp} removes the host and reservoir terms:
\begin{equation}
S_f^P-S_f^V=S_d(V_d,T)-S_d(V_0,T).
\end{equation}
Let $\sigma=-\partial f/\partial T$ and $\eta=-\partial\varphi/\partial T$, so that $S_d=N\sigma+\eta$. With $v_d-v_0=V_{\rm rel}/N$, Taylor's theorem gives
\begin{align}
S_f^P-S_f^V
&=N\left[\sigma'(v_0)\frac{V_{\rm rel}}{N}
+\frac{\sigma''(\xi_1)}{2}\frac{V_{\rm rel}^2}{N^2}\right]
+\eta'(\xi_2)\frac{V_{\rm rel}}{N}\nonumber\\
&=\sigma'(v_0)V_{\rm rel}+\frac{V_{\rm rel}}{N}
\left[\frac{\sigma''(\xi_1)V_{\rm rel}}{2}+\eta'(\xi_2)\right],\label{rest}
\end{align}
where $\xi_1,\xi_2$ lie between $v_0$ and $v_d$. Because $S_0=N\sigma$, we have $\sigma'(v_0)=(\partial S_0/\partial V)_T$, and this is $\alpha B$ by Lemma 1. The last term is $O(1/N)$ by (A) and Lemma 2. $\square$

The remainder has two sources: the curvature of the host entropy, and the change that the defect makes in the cell's own $\alpha B$. For a host with $\alpha>0$, a defect that expands the crystal has the larger entropy at constant pressure. A defect that contracts it has the smaller one.

\section{Equal free energies, different entropies}

\paragraph{Proposition.} Let $\Delta G=G_d-G_0$ at equal pressure and $\Delta F=F_d-F_0$ at the common volume $V_0(P,T)$. Then
\begin{equation}
\Delta F-\Delta G=\frac{B V_{\rm rel}^2}{2V_0}+O(1/N^2).\label{gap}
\end{equation}

\emph{Proof.} The host terms satisfy $G_0=F_0(V_0)+PV_0$, so $\Delta F-\Delta G=h(V_0)-h(V_d)$ with $h(V)=F_d(V,T)+PV$. Equilibrium of the defect cell means $h'(V_d)=0$. The expansion about $V_d$ therefore begins with $\frac12 h''(V_d)V_{\rm rel}^2$. From \eqref{split}, $h''=f''/N+\varphi''/N^2$, and $f''(v_0)/N=B/V_0$. Moving the argument from $v_d$ to $v_0$ changes $h''$ by $O(1/N^2)$. The third derivative of $h$ with respect to $V$ is also $O(1/N^2)$. $\square$

The two free energies thus agree in a large cell, but their temperature derivatives are taken along different paths. To see how the entropy difference arises, differentiate $\Delta G=\varphi(v_0(P,T),T)+O(1/N)$ at constant pressure. The remainder is a smooth function of temperature divided by $N$, so its derivative is also $O(1/N)$:
\begin{equation}
-\left(\frac{\partial\Delta G}{\partial T}\right)_P
=\eta(v_0)-\varphi'(v_0)\,\alpha v_0+O(1/N)
=\eta(v_0)+\alpha B V_{\rm rel}+O(1/N).
\end{equation}
The last step uses \eqref{vphi}. Here $\eta(v_0)=S_d(V_0)-S_0(V_0)$ is the constant-volume difference. The left side is the constant-pressure one, because
\begin{equation}
\left(\frac{\partial G_d}{\partial T}\right)_P
=\left(\frac{\partial F_d}{\partial T}\right)_V
+\left[\left(\frac{\partial F_d}{\partial V}\right)_T+P\right]
\left(\frac{\partial V_d}{\partial T}\right)_P=-S_d(V_d,T),
\end{equation}
where the bracket vanishes at equilibrium. The same holds for $G_0$.

The energies compensate the entropies. With $\Delta G=\Delta H-T\Delta S^P$ and $\Delta F=\Delta U-T\Delta S^V$, equality of the free energies implies
\begin{equation}
\Delta H-\Delta U=T\alpha B V_{\rm rel}+O(1/N).
\end{equation}
Either consistent pair, $(\Delta H,\Delta S^P)$ or $(\Delta U,\Delta S^V)$, may be used for the concentration at a given temperature in the limit of a large cell; in a finite cell the two results differ by the gap \eqref{gap}. A mixed pair may not be used.

\section{A vacancy at fixed total volume}

There is another meaning of constant volume. Begin with $N-1$ atoms on $N-1$ host sites, in volume $V_*=(N-1)\Omega$. Create a vacancy by moving one atom to a new lattice site of the same crystal. The result has $N$ sites and $N-1$ atoms. If the total volume is held at $V_*$, no atom enters a reservoir, and the final entropy is $S_d(V_*,T)$. At constant pressure it is $S_d(V_d,T)$.

\paragraph{Corollary.} For this process,
\begin{equation}
S_f^P-S_f^{V_*}=\alpha B\,(V_{\rm rel}+\Omega)+O(1/N).\label{total}
\end{equation}

\emph{Proof.} The volume difference is
\begin{equation}
V_d-V_*=(V_0+V_{\rm rel})-(V_0-\Omega)=V_{\rm rel}+\Omega .
\end{equation}
This is the vacancy formation volume. It is finite, so the Taylor argument of Theorem 1 applies with this volume in place of $V_{\rm rel}$. The expansion now starts at $V_*/N=v_0-\Omega/N$ instead of $v_0$, which changes the coefficient $\sigma'$ only by $O(1/N)$. $\square$

The words ``constant volume'' therefore need a statement of what is enclosed. A periodic vacancy calculation with fixed lattice vectors belongs to \eqref{main}, not to \eqref{total}.

\section{The harmonic supercell}

In the quasiharmonic approximation the atoms vibrate harmonically about the static energy minimum belonging to each volume. With static energy $E(V)$ and frequencies $\omega_i(V)$,
\begin{equation}
F=E(V)+\sum_i\left[\frac{\hbar\omega_i}{2}
+k_BT\ln\left(1-e^{-x_i}\right)\right],\qquad
x_i=\frac{\hbar\omega_i}{k_BT}.
\end{equation}
The three uniform translations are left out, and all other $\omega_i^2$ must be positive. The Grüneisen parameter of a mode is $\gamma_i=-d\ln\omega_i/d\ln V$, with the internal coordinates following the volume.

\paragraph{Lemma 3.} If $c_i$ is the heat capacity of mode $i$ at fixed frequency, then $(\partial S/\partial\ln V)_T=\sum_i c_i\gamma_i$.

\emph{Proof.} $E$ and the zero-point energy do not depend on $T$ at fixed $V$. Since $\partial x_i/\partial T=-x_i/T$, the entropy of one mode is
\begin{equation}
s_i=k_B\left[\frac{x_i}{e^{x_i}-1}-\ln(1-e^{-x_i})\right].
\end{equation}
Its derivative with respect to $x_i$ is
\begin{equation}
\frac{ds_i}{dx_i}=k_B\left[\frac{1}{e^{x_i}-1}
-\frac{x_ie^{x_i}}{(e^{x_i}-1)^2}-\frac{1}{e^{x_i}-1}\right]
=-\frac{k_Bx_ie^{x_i}}{(e^{x_i}-1)^2}.
\end{equation}
The heat capacity is
\begin{equation}
c_i=T\frac{\partial s_i}{\partial T}=-x_i\frac{ds_i}{dx_i}
=\frac{k_Bx_i^2e^{x_i}}{(e^{x_i}-1)^2}.\label{heat}
\end{equation}
Thus $ds_i/d\ln x_i=-c_i$. At fixed temperature $d\ln x_i/d\ln V=-\gamma_i$. The product is $c_i\gamma_i$. $\square$

\paragraph{Theorem 2.} If the quasiharmonic free energies satisfy (A) and (B), then
\begin{align}
\alpha B&=\frac{1}{V_0}\sum_{i\in{\rm host}}c_i\gamma_i,\label{grun}\\
S_f^P-S_f^V&=\frac{V_{\rm rel}}{V_0}\sum_{i\in{\rm defect}}c_i\gamma_i+O(1/N).\label{modes}
\end{align}

\emph{Proof.} Lemma 3 gives $(\partial S_0/\partial V)_T=V_0^{-1}\sum c_i\gamma_i$ for the host, and Lemma 1 identifies this with $\alpha B$. For the defect cell, expand $S_d$ in $\ln V$ about $V_0$. The step is $\ln(V_d/V_0)=V_{\rm rel}/V_0+O(1/N^2)$. The first derivative, $\sum c_i\gamma_i$, and the second are both $O(N)$. The correction to the step and the second-order term therefore each contribute $O(1/N)$. $\square$

To first order, relaxation of the cell shifts the frequencies by
\begin{equation}
\Delta\ln\omega_i=-\gamma_i\frac{V_{\rm rel}}{V_0}.\label{shift}
\end{equation}
Each shift is $O(1/N)$, but there are about $3N$ modes, and their combined entropy is finite. Shifts that look negligible one by one cannot be dropped.

\paragraph{Remark on computing $\gamma_i$.} Let $D$ be the mass-weighted force-constant matrix, with $De_i=\omega_i^2e_i$ and $e_i\cdot e_i=1$. Differentiating $\omega_i^2=e_i\cdot De_i$ produces two terms with $de_i$. They add to $2\omega_i^2e_i\cdot de_i$, which is zero by normalization. Hence
\begin{equation}
\gamma_i=-\frac{1}{2\omega_i^2}\,e_i\cdot\frac{dD}{d\ln V}\,e_i .
\end{equation}
Within a degenerate group $c_i$ is the same for all members, and the diagonal elements of $dD/d\ln V$ sum to a trace. The sums in Theorem 2 do not depend on the eigenvectors chosen there.

\paragraph{High temperature.} Equation \eqref{heat} can be written $c_i=k_B[(x_i/2)/\sinh(x_i/2)]^2=k_B(1-x_i^2/12+\cdots)$. When all $x_i\ll1$,
\begin{equation}
S_f^P-S_f^V\simeq-k_B\sum_i\Delta\ln\omega_i
\longrightarrow 3k_B\bar\gamma\,\frac{V_{\rm rel}}{\Omega},\label{class}
\end{equation}
where $\bar\gamma$ is the host mean. The last form uses $3N-3\simeq3N$ modes and $V_0=N\Omega$.

\paragraph{Low temperature.} In an infinite crystal, long acoustic waves have a density of modes proportional to $\omega^2$. If their $\gamma_i$ are finite, the substitution $\omega=k_BTx/\hbar$ in $\int\omega^2c\,\gamma\,d\omega$ brings out a factor $T^3$. The vibrational entropy difference then vanishes as $T^3$, although $V_{\rm rel}$ need not vanish. In a metal the electronic part of $\alpha B$, which is linear in $T$, takes over at the lowest temperatures. In a finite cell the lowest nonzero frequency cuts this law off, and the decay becomes exponential.

\section{A model impurity and a vacancy}

The host is an fcc crystal of atoms of mass 60 u. First- and second-neighbour sites are joined by Morse bonds,
\begin{equation}
w(r)=\varepsilon\left[e^{-2a(r-r_0)}-2e^{-a(r-r_0)}\right],
\end{equation}
with $\varepsilon=0.40$ eV, $a=1.50$ Å$^{-1}$ and $r_0=2.70$ Å. The impurity has the host mass, but $r_0$ is 0.20 Å longer in all its bonds. These are model parameters and represent no particular material. Only the zone-centre modes of each supercell are used, and anharmonicity beyond volume-dependent frequencies is absent.

At 400 K and zero pressure the 256-site host has $\Omega=13.110$ Å$^3$, $\alpha=4.0918\times10^{-5}$ K$^{-1}$ and $B=116.59$ GPa. Since 1 GPa Å$^3$ is $72.43\,k_B$ K,
\begin{equation}
\alpha B=4.0918\times10^{-5}\times116.59\times72.43
=0.3455\,k_B/\text{Å}^3 .
\end{equation}
The mode sum \eqref{grun} gives the same value to the digits shown. The impurity has $V_{\rm rel}=8.384$ Å$^3$, or $0.64\,\Omega$, so
\begin{equation}
\alpha BV_{\rm rel}=0.3455\times8.384=2.897\,k_B .
\end{equation}
The direct difference is $0.901-(-1.993)=2.894\,k_B$. Its constant-pressure part comes from temperature differences of the minimized free energy, and its constant-volume part from mode entropies. The reservoir terms are omitted from both and cancel.

For 32, 108 and 256 sites the direct difference falls below $\alpha BV_{\rm rel}$ by 0.98\%, 0.29\% and 0.12\% of the latter. Multiplied by $N$, these fractions are all close to 0.31, as expected when the leading $1/N$ term of the remainder in \eqref{rest} dominates; about 0.30 comes from $\eta'$ and 0.01 from $\sigma''$. Each cell is compared here with its own $\alpha B$, which with zone-centre modes alone still grows with $N$: the product is 2.81, 2.88 and $2.90\,k_B$ for the three cells, and the infinite host has $\alpha B=0.347\,k_B/\text{Å}^3$, which puts the limit near $2.91\,k_B$.

The fixed-volume impurity cell has an excess pressure of 0.292 GPa, and \eqref{dp} turns this into 8.41 Å$^3$, within 0.4\% of $V_{\rm rel}$. The free-energy gap is 7.63 meV, against 7.62 meV from \eqref{gap}. This gap is small beside $T(S_f^P-S_f^V)\approx100$ meV and falls as $1/N$, but with $k_BT=34.5$ meV it still changes the Boltzmann factor by about 25\% in this cell.

The fixed-volume impurity cell has lower entropy than the host with the same number of modes, so its frequencies are higher on the whole. Relaxation lowers $\ln\omega$ by only $3.95\times10^{-3}$ on average, but over 765 modes this amounts to
\begin{equation}
765\times3.95\times10^{-3}=3.02 .
\end{equation}
The classical entropy change is therefore $3.02\,k_B$. The host estimate \eqref{class}, with $\bar\gamma=1.583$, gives $3\times1.583\times0.6395=3.04\,k_B$. Quantum heat capacities, averaging $0.959\,k_B$ per host mode, reduce the mode sum \eqref{modes} to $2.894\,k_B$.

At 100 K the mean host heat capacity is $0.554\,k_B$ per mode, and the entropy difference falls to $1.607\,k_B$, while $V_{\rm rel}$ is still 8.27 Å$^3$. The fall thus comes mainly from the heat capacities. At 2 GPa and 400 K the direct difference is $2.817\,k_B$ and the product is $2.821\,k_B$.

The vacancy contracts the crystal slightly: $V_{\rm rel}=-0.459$ Å$^3$ at 400 K. The entropy of the removed atom is taken as that of three average host modes, which balances the mode count. The formation entropy is then $2.16\,k_B$ at constant pressure and $2.32\,k_B$ at fixed cell volume. These are 256-site values: a 500-site cell raises both by about $0.02\,k_B$, and so does taking the entropy per atom of the infinite crystal as the reservoir term. Their difference, $-0.158\,k_B$, compares with $-0.159\,k_B$ from \eqref{main}. At fixed total volume the relevant volume is $13.110-0.459=12.651$ Å$^3$, and \eqref{total} predicts $4.37\,k_B$. The direct value is $4.34\,k_B$. The formation entropy in that sense is $2.16-4.34=-2.18\,k_B$. One vacancy thus has two constant-volume entropies of opposite sign. The remaining values are in the numerical output.

\section{Conditions of use}

The volume $V_0$ in $S_f^V$ must be the host volume at the stated $P$ and $T$. If frequencies are computed at another site volume $v_s$, such as the static minimum, the result differs by $\eta(v_s)-\eta(v_0)$. This does not vanish as the cell grows, and \eqref{main} does not correct it. For the model impurity at 400 K, with $v_s$ the static minimum, it is $0.023\,k_B$. Likewise, an error $\delta V$ in the relaxation volume causes an entropy error $\alpha B\,\delta V$.

Theorem 1 includes any electronic or anharmonic part of the free energy, provided that $\alpha$, $B$ and $V_{\rm rel}$ include it too. Theorem 2 covers the quasiharmonic part alone. Both are stated for a neutral defect in a cubic host. In a non-cubic host the product $\alpha BV_{\rm rel}$ is replaced by a contraction of the expansion, elastic and relaxation-strain tensors. For a charged defect an electron reservoir must be added, and the pressure of the cell depends on the convention for the average electrostatic potential, so $V_{\rm rel}$ cannot be read from \eqref{dp} without fixing that convention. The proofs fail where the host loses its stiffness against compression, because (B) is then violated, and where the defect changes its configuration between $V_0$ and $V_d$, because $\varphi$ need not be smooth there. In the second case the entropies of the two configurations must be compared directly.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Morse depth 0.40 eV, steepness 1.50 1/angstrom
Morse bond length 2.70 angstrom, mass 60 u
impurity bond extension 0.20 angstrom
static host volume per site 12.8866 angstrom^3
main temperature 400 K, pressure 0 GPa
N=32: V_rel 8.3580 angstrom^3, S_P-S_V 2.7780 k_B
N=32: alpha*B*V_rel 2.8054 k_B, ratio 0.99023
N=32: 93 modes, mean ln-frequency shift -3.127e-02, minus sum 2.9083
N=108: V_rel 8.3811 angstrom^3, S_P-S_V 2.8715 k_B
N=108: alpha*B*V_rel 2.8798 k_B, ratio 0.99711
N=108: 321 modes, mean ln-frequency shift -9.348e-03, minus sum 3.0007
N=256: V_rel 8.3842 angstrom^3, S_P-S_V 2.8936 k_B
N=256: alpha*B*V_rel 2.8971 k_B, ratio 0.99878
N=256: 765 modes, mean ln-frequency shift -3.951e-03, minus sum 3.0224
ratio extrapolated to infinite N 1.00000
values below: N=256
host volume per site at 400 K 13.1096 angstrom^3
alpha 4.0918e-05 1/K, B 116.591 GPa
alpha*B 0.34554 k_B/angstrom^3
V_rel/site volume 0.6395
impurity cell minus host cell: S_P 0.9009 k_B, S_V -1.9927 k_B
free-energy gap 7.628 meV, B*V_rel^2/(2V) 7.621 meV
excess pressure 0.2923 GPa, V*dp/B 8.4132 angstrom^3
host mode sum for alpha*B 0.34554 k_B/angstrom^3
host mean gamma 1.5832, mean c_i 0.9594 k_B
impurity-cell mode sum 2.8937 k_B, classical sum 3.0231 k_B
3*mean gamma*V_rel/site volume 3.0376 k_B
100 K: V_rel 8.2739 angstrom^3, mean c_i 0.5535 k_B
100 K: S_P-S_V 1.6066 k_B, alpha*B*V_rel 1.6099 k_B
2 GPa, 400 K: S_P-S_V 2.8173 k_B, alpha*B*V_rel 2.8207 k_B
vacancy, 400 K: V_rel -0.4590 angstrom^3, reservoir atom 4.3592 k_B
vacancy formation entropy: S_P 2.1616 k_B, S_V 2.3191 k_B
vacancy S_P-S_V -0.1575 k_B, alpha*B*V_rel -0.1586 k_B
vacancy formation volume 12.6507 angstrom^3
fixed total volume: entropy difference 4.3409 k_B, alpha*B*V_formation 4.3713 k_B
\end{verbatim}
